# Equal replica-exchange acceptance from geometric temperatures at constant heat capacity: a numerical check

```python
"""Replica exchange with a constant classical configurational heat capacity.

Result under test: if C = alpha*k, the mean swap acceptance of two replicas is
    A = 2 I_u(alpha, alpha), u = 1/(1+r), r = T_hot/T_cold,
so a geometric temperature ladder gives equal acceptance for all neighbours.
I is the regularized incomplete beta function, k Boltzmann's constant, and
beta = 1/(kT). Energies E are potential energies measured from their minimum.
The example is a harmonic model of an HfO2 slab with 96 mobile atoms.
"""
import numpy as np
import mpmath as mp
from scipy import constants, special, stats

K_EV = constants.k / constants.e


def acceptance_formula(alpha, ratio):
    return 2 * special.betainc(alpha, alpha, 1 / (1 + ratio))


def mean_swap(energy, prob_cold, prob_hot, beta_cold, beta_hot):
    """Average the Metropolis swap probability over two independent replicas."""
    exponent = (beta_cold - beta_hot) * (energy[:, None] - energy[None, :])
    return prob_cold @ np.exp(np.minimum(0, exponent)) @ prob_hot


# One-coordinate wells, integrated directly over position (k = 1 here).
x = (np.arange(1500) + 0.5) * 4 / 1500


def well_probability(potential, temperature):
    weight = np.exp(-(potential - potential.min()) / temperature)
    return weight / weight.sum()


def well_acceptance(potential, cold, hot):
    return mean_swap(potential, well_probability(potential, cold),
                     well_probability(potential, hot), 1 / cold, 1 / hot)


quartic = 0.7 + x**4
for temperature in (1.0, 1.5, 2.25):
    p = well_probability(quartic, temperature)
    variance = p @ quartic**2 - (p @ quartic)**2
    assert abs(variance / temperature**2 - 0.25) < 1e-5
quartic_pairs = [well_acceptance(quartic, 1.0, 1.5),
                 well_acceptance(quartic, 1.5, 2.25)]
quartic_formula = acceptance_formula(0.25, 1.5)
# The tolerance covers the midpoint error at the kink of the swap rule.
assert np.max(np.abs(np.array(quartic_pairs) - quartic_formula)) < 3e-5

mixed = x**2 / 2 + x**4
mixed_pairs = [well_acceptance(mixed, 0.02, 0.2),
               well_acceptance(mixed, 0.2, 2.0)]
assert abs(mixed_pairs[0] - mixed_pairs[1]) > 0.01

# The partition function beta**(-alpha) must invert to a power-law density.
for energy_value in (0.6, 1.7, 4.0):
    inverted = mp.invertlaplace(lambda s: s**mp.mpf(-2.5), energy_value,
                                method='talbot')
    power_law = mp.mpf(energy_value)**1.5 / mp.gamma(2.5)
    assert abs(inverted / power_law - 1) < 1e-8

# HfO2 slab model: every mobile coordinate is a classical harmonic mode.
atoms = 96
modes = 3 * atoms
alpha = modes / 2
T_low, T_high, replicas = 550.0, 1100.0, 6
geometric = np.geomspace(T_low, T_high, replicas)
linear = np.linspace(T_low, T_high, replicas)
ratio = geometric[1] / geometric[0]
A_formula = acceptance_formula(alpha, ratio)
A_normal = special.erfc(np.sqrt(alpha + 0.5) * np.tanh(np.log(ratio) / 2))
assert abs(A_normal - A_formula) < 2e-3

# Slope of the acceptance: finite difference against the derived expression.
step = 1e-4
slope_numeric = (acceptance_formula(alpha, ratio + step)
                 - acceptance_formula(alpha, ratio - step)) / (2 * step)
slope_formula = -2 * np.exp((alpha - 1) * np.log(ratio)
                            - 2 * alpha * np.log(1 + ratio)
                            - special.betaln(alpha, alpha))
assert abs(slope_numeric / slope_formula - 1) < 1e-5

# Energy distributions on a grid, for the harmonic and the corrected models.
E = np.linspace(2.0, 26.0, 1801)
dE = E[1] - E[0]


def harmonic_density(T):
    return stats.gamma.pdf(E, alpha, scale=K_EV * T)


rise = 0.10  # assumed fractional rise of C at the top temperature
softening = alpha * rise / (2 * K_EV * T_high)


def softened_density(T):
    # Z = beta**(-alpha) * exp(softening/beta): a Poisson mixture of gammas.
    n = np.arange(80)
    weights = stats.poisson.pmf(n, softening * K_EV * T)
    return weights @ stats.gamma.pdf(E[None, :], alpha + n[:, None],
                                     scale=K_EV * T)


T_mid = np.sqrt(T_low * T_high)


def upper_occupation(T, gap):
    # The entropy of the upper basin makes both basins equal at T_mid.
    return special.expit(gap / (K_EV * T_mid) - gap / (K_EV * T))


def two_basin_density(T, gap):
    q = upper_occupation(T, gap)
    return ((1 - q) * harmonic_density(T)
            + q * stats.gamma.pdf(E - gap, alpha, scale=K_EV * T))


def grid_probability(density):
    p = density * dE
    assert abs(p.sum() - 1) < 1e-6
    return p


def ladder_acceptance(density, ladder):
    probs = [grid_probability(density(T)) for T in ladder]
    return np.array([mean_swap(E, probs[i], probs[i + 1],
                               1 / (K_EV * ladder[i]),
                               1 / (K_EV * ladder[i + 1]))
                     for i in range(len(ladder) - 1)])


def heat_capacity(density, T):
    p = grid_probability(density(T))
    return (p @ E**2 - (p @ E)**2) / (K_EV * T)**2


def basin_half(T):
    return two_basin_density(T, 0.5)


def basin_one(T):
    return two_basin_density(T, 1.0)


A_geometric = ladder_acceptance(harmonic_density, geometric)
A_linear = ladder_acceptance(harmonic_density, linear)
A_soft = ladder_acceptance(softened_density, geometric)
A_half = ladder_acceptance(basin_half, geometric)
A_one = ladder_acceptance(basin_one, geometric)
assert np.max(np.abs(A_geometric - A_formula)) < 1e-4
assert np.max(np.abs(A_linear - acceptance_formula(
    alpha, linear[1:] / linear[:-1]))) < 1e-4
assert np.ptp(A_linear) > 0.1
C_soft = heat_capacity(softened_density, T_high)
assert abs(C_soft / (alpha * (1 + rise)) - 1) < 1e-4
C_half = heat_capacity(basin_half, T_mid)
C_one = heat_capacity(basin_one, T_mid)
for gap, capacity in ((0.5, C_half), (1.0, C_one)):
    expected = alpha + (gap / (2 * K_EV * T_mid))**2
    assert abs(capacity / expected - 1) < 1e-4

# Acceptance equals twice the probability that the cold energy is higher,
# also when the heat capacity varies.
for i in range(replicas - 1):
    cold = grid_probability(basin_one(geometric[i]))
    hot = grid_probability(basin_one(geometric[i + 1]))
    higher = cold @ (np.cumsum(hot) - hot / 2)
    assert abs(2 * higher - A_one[i]) < 1e-4

# Coupled coordinates sampled at each temperature, energies from coordinates.
rng = np.random.default_rng(7)
raw = rng.normal(size=(modes, modes))
stiffness = raw @ raw.T / modes + np.eye(modes)  # eV per squared angstrom
inverse_factor = np.linalg.inv(np.linalg.cholesky(stiffness))
samples = 12000
sampled_energy = []
for T in geometric:
    position = np.sqrt(K_EV * T) * (
        rng.normal(size=(samples, modes)) @ inverse_factor)
    sampled_energy.append(0.5 * np.sum((position @ stiffness) * position,
                                       axis=1))
A_sampled, A_error = [], []
for i in range(replicas - 1):
    beta_difference = (1 / geometric[i] - 1 / geometric[i + 1]) / K_EV
    swap = np.exp(np.minimum(0, beta_difference * (
        sampled_energy[i] - sampled_energy[i + 1])))
    A_sampled.append(swap.mean())
    A_error.append(swap.std(ddof=1) / np.sqrt(samples))
    assert abs(A_sampled[-1] - A_formula) < 5 * A_error[-1]

# Ladder design for a chosen minimum acceptance.
target = 0.20


def intervals_needed(shape):
    u = special.betaincinv(shape, shape, target / 2)
    return np.log(T_high / T_low) / np.log(1 / u - 1)


intervals = intervals_needed(alpha)
intervals_large = intervals_needed(4 * alpha)
assert abs(intervals_large / intervals - 2) < 0.02
needed = int(np.ceil(intervals)) + 1
assert acceptance_formula(alpha, 2**(1 / (needed - 1))) >= target
assert acceptance_formula(alpha, 2**(1 / (needed - 2))) < target

# Quantum heat capacity of one high lattice mode relative to its classical k.
phonon = 0.09


def quantum_ratio(T):
    y = phonon / (2 * K_EV * T)
    return (y / np.sinh(y))**2


def row(values, digits=4):
    return "  ".join(f"{v:.{digits}f}" for v in values)


print("Quartic well, T ratio 1.5, two pairs:", row(quartic_pairs, 5))
print(f"Quartic well, closed form: {quartic_formula:.5f}")
print("Mixed well, T ratio 10, two pairs:", row(mixed_pairs))
print(f"Mobile atoms: {atoms}; harmonic modes: {modes}")
print(f"alpha = C/k: {alpha:.0f}")
print(f"Heat capacity C: {alpha * K_EV:.5f} eV/K")
print("Geometric ladder (K):", row(geometric, 1))
print("Linear ladder (K):", row(linear, 1))
print(f"Geometric temperature ratio r: {ratio:.5f}")
print(f"Beta argument u = 1/(1+r): {1 / (1 + ratio):.5f}")
print("Mean energy above minimum at ends (eV):",
      row([alpha * K_EV * T_low, alpha * K_EV * T_high], 3))
print("Energy standard deviation at ends (eV):",
      row([np.sqrt(alpha) * K_EV * T_low,
           np.sqrt(alpha) * K_EV * T_high], 3))
print(f"Acceptance, closed form: {A_formula:.5f}")
print(f"Acceptance, large-alpha form: {A_normal:.5f}")
print(f"Slope dA/dr at this ratio: {slope_formula:.4f}")
print("Geometric acceptances, quadrature:", row(A_geometric))
print("Geometric acceptances, sampling:", row(A_sampled))
print(f"Largest sampling standard error: {max(A_error):.4f}")
print(f"Samples per temperature: {samples}")
print("Linear-ladder acceptances:", row(A_linear))
print(f"Target acceptance: {target:.2f}")
print(f"Real-valued intervals for target, {atoms} atoms: {intervals:.3f}")
print(f"Replicas for at least the target: {needed}")
print(f"Real-valued intervals, {4 * atoms} atoms: {intervals_large:.3f}")
print(f"Assumed rise of C at {T_high:.0f} K: {100 * rise:.0f} %")
print(f"Softened C/k at {T_high:.0f} K: {C_soft:.2f}")
print("Acceptances with softening:", row(A_soft))
print(f"Half-occupation temperature: {T_mid:.1f} K")
print("Basin entropies for 0.5 and 1.0 eV (k):",
      row([0.5 / (K_EV * T_mid), 1.0 / (K_EV * T_mid)], 2))
print("C/k at half occupation, 0.5 and 1.0 eV:", row([C_half, C_one], 2))
print("Acceptances with 0.5 eV basin:", row(A_half))
print("Acceptances with 1.0 eV basin:", row(A_one))
print(f"High lattice phonon energy, rough input: {phonon:.2f} eV")
print("Quantum/classical mode C at ladder ends:",
      row([quantum_ratio(T_low), quantum_ratio(T_high)], 3))
print("PASS")
```

Printed output:

```
Quartic well, T ratio 1.5, two pairs: 0.92294  0.92294
Quartic well, closed form: 0.92294
Mixed well, T ratio 10, two pairs: 0.4578  0.5309
Mobile atoms: 96; harmonic modes: 288
alpha = C/k: 144
Heat capacity C: 0.01241 eV/K
Geometric ladder (K): 550.0  631.8  725.7  833.6  957.6  1100.0
Linear ladder (K): 550.0  660.0  770.0  880.0  990.0  1100.0
Geometric temperature ratio r: 1.14870
Beta argument u = 1/(1+r): 0.46540
Mean energy above minimum at ends (eV): 6.825  13.650
Energy standard deviation at ends (eV): 0.569  1.137
Acceptance, closed form: 0.24007
Acceptance, large-alpha form: 0.23941
Slope dA/dr at this ratio: -2.9498
Geometric acceptances, quadrature: 0.2401  0.2401  0.2401  0.2401  0.2401
Geometric acceptances, sampling: 0.2369  0.2464  0.2362  0.2408  0.2412
Largest sampling standard error: 0.0032
Samples per temperature: 12000
Linear-ladder acceptances: 0.1224  0.1915  0.2578  0.3182  0.3718
Target acceptance: 0.20
Real-valued intervals for target, 96 atoms: 4.583
Replicas for at least the target: 6
Real-valued intervals, 384 atoms: 9.176
Assumed rise of C at 1100 K: 10 %
Softened C/k at 1100 K: 158.40
Acceptances with softening: 0.2279  0.2261  0.2241  0.2219  0.2193
Half-occupation temperature: 777.8 K
Basin entropies for 0.5 and 1.0 eV (k): 7.46  14.92
C/k at half occupation, 0.5 and 1.0 eV: 157.91  199.65
Acceptances with 0.5 eV basin: 0.2283  0.2190  0.2186  0.2266  0.2337
Acceptances with 1.0 eV basin: 0.2348  0.2022  0.1673  0.2109  0.2346
High lattice phonon energy, rough input: 0.09 eV
Quantum/classical mode C at ladder ends: 0.747  0.928
PASS
```
